# Why a Fixed k-Point Spacing Gives Energy Jumps the Stress Misses: a program that tests the result

```python
"""Fixed k-point spacing versus fixed reduced k-points on a chain.

Result under test: for two free electrons per cell of length a, a symmetric
mesh of N points gives E_N = (K/a^2)(1 - 1/N^2), K = pi^2 hbar^2/(3 m).
The rule N = ceil(2 pi/(a spacing)) makes the energy jump at a = 2 pi/(N spacing),
while the stress dE/da at fixed N does not contain the jump.
Optional potential: 2 v cos(2 pi x/a), with v independent of a.
Energies are in eV per cell, lengths in angstrom, stress in eV/angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

HB = const.hbar**2 / const.m_e / const.e * 1e20   # hbar^2/m in eV angstrom^2
K = np.pi**2 * HB / 3
SPACING = 0.25
WAVES = np.arange(-6, 7)


def solve(a, kappa, v=0.0):
    """Eigenvalues, eigenvectors and kinetic energies at reduced k-points."""
    kappa = np.atleast_1d(kappa)
    kinetic = HB / 2 * (2*np.pi/a)**2 * (kappa[:, None] + WAVES)**2
    size = len(WAVES)
    h = np.zeros((len(kappa), size, size))
    h[:, np.arange(size), np.arange(size)] = kinetic
    h += v * (np.eye(size, k=1) + np.eye(size, k=-1))
    values, vectors = np.linalg.eigh(h)
    return values, vectors, kinetic


def chain(a, n, v=0.0):
    """Energy and Hellmann-Feynman stress with n fixed reduced k-points."""
    kappa = (2*np.arange(1, n + 1) - n - 1) / (2*n)
    values, vectors, kinetic = solve(a, kappa, v)
    assert values[:, 0].max() < values[:, 1].min()   # lowest band is filled
    energy = 2 * values[:, 0].mean()
    t = 2 * np.mean(np.sum(vectors[:, :, 0]**2 * kinetic, axis=1))
    return energy, -2*t/a


def mesh(a, spacing=SPACING):
    # The small shift only protects exact integers from rounding.
    return int(np.ceil(2*np.pi/(a*spacing) - 1e-9))


def switch(n, spacing=SPACING):
    return 2*np.pi/(n*spacing)


def jump_formula(n, spacing=SPACING):
    return -HB * spacing**2 / 12 * (2*n + 1) / (n + 1)**2


# Converged energy by quadrature over the first zone.
a_test = 3.0
half_zone = quad(lambda x: solve(a_test, x)[0][0, 0], 0, 0.5)[0]
e_converged = 4 * half_zone
assert abs(e_converged - K/a_test**2) < 1e-8

# Mesh energy, stress, jumps and constant offset.
offset = HB * SPACING**2 / 12
for n in range(5, 21):
    e, s = chain(a_test, n)
    assert abs(e - K/a_test**2*(1 - 1/n**2)) < 1e-9
    assert abs(s + 2*e/a_test) < 1e-9
    a_n = switch(n)
    assert mesh(a_n*(1 - 1e-6)) == n + 1 and mesh(a_n*(1 + 1e-6)) == n
    jump = chain(a_n, n)[0] - chain(a_n, n + 1)[0]
    assert abs(jump - jump_formula(n)) < 1e-9
    assert abs(chain(a_n, n)[0] - (K/a_n**2 - offset)) < 1e-9

# Stress equals the slope at fixed mesh, with and without a potential.
for v in (0.0, 1.0, 3.0):
    d = 1e-4
    slope = (chain(a_test + d, 9, v)[0] - chain(a_test - d, 9, v)[0])/(2*d)
    assert abs(slope - chain(a_test, 9, v)[1]) < 1e-6

a8 = switch(8)
e_left, s_left = chain(a8, 9)
e_right, s_right = chain(a8, 8)
jump8 = e_right - e_left
print(f"hbar^2/m = {HB:.5f} eV angstrom^2")
print(f"K = {K:.4f} eV angstrom^2")
print(f"largest k spacing = {SPACING:.2f} 1/angstrom")
print(f"converged energy at a = {a_test:.1f} angstrom: {e_converged:.5f} eV")
print(f"mesh at that length: N = {mesh(a_test)}")
print(f"mesh energy at that length: {chain(a_test, mesh(a_test))[0]:.5f} eV")
for n in (10, 9, 8, 7):
    print(f"mesh change {n+1} to {n}: a = {switch(n):.5f} angstrom, "
          f"jump = {1000*jump_formula(n):.3f} meV")
print(f"energy at 9 to 8 change, N=9: {e_left:.5f} eV")
print(f"energy at 9 to 8 change, N=8: {e_right:.5f} eV")
print(f"stress there, N=9: {s_left:.5f} eV/angstrom")
print(f"stress there, N=8: {s_right:.5f} eV/angstrom")
print(f"converged stress there: {-2*K/a8**3:.5f} eV/angstrom")
print(f"constant energy offset at mesh changes: {-1000*offset:.3f} meV")

# Difference quotients across the mesh change.
for h in (0.1, 0.01, 0.001):
    up, down = a8 + h, a8 - h
    fd = (chain(up, mesh(up))[0] - chain(down, mesh(down))[0])/(2*h)
    print(f"difference quotient, h = {h:.3f} angstrom: {fd:.4f} eV/angstrom")
assert abs(fd - jump8/(2*h) - (s_left + s_right)/2) < 1e-4

# Work of the stress along a path through three mesh changes.
nodes, weights = np.polynomial.legendre.leggauss(16)
work = 0.0
for n in (10, 9, 8):
    lo, hi = switch(n), switch(n - 1)
    points = (lo + hi)/2 + (hi - lo)/2*nodes
    work += (hi - lo)/2 * sum(w*chain(x, n)[1] for w, x in zip(weights, points))
difference = chain(switch(7), 7)[0] - chain(switch(10), 10)[0]
converged_difference = K/switch(7)**2 - K/switch(10)**2
missing = sum(jump_formula(n) for n in (9, 8, 7))
assert abs(difference - work - missing) < 1e-8
assert abs(difference - converged_difference) < 1e-9
print(f"path: {switch(10):.5f} to {switch(7):.5f} angstrom")
print(f"energy difference, fixed spacing: {difference:.5f} eV")
print(f"energy difference, converged: {converged_difference:.5f} eV")
print(f"integral of stress: {work:.5f} eV")
print(f"sum of three jumps: {missing:.5f} eV")

# Relaxation with an added attraction -A/a.
grid = np.sort(np.append(np.linspace(2.6, 3.6, 1001), a8))
meshes = np.array([mesh(a) for a in grid])
scan = np.array([chain(a, n) for a, n in zip(grid, meshes)])


def sign_changes(attraction):
    total = scan[:, 1] + attraction/grid**2
    return np.flatnonzero(total[:-1]*total[1:] < 0)


A1 = 16.4
places = sign_changes(A1)
assert len(places) == 1
i = places[0]
assert meshes[i] == meshes[i + 1] == 9
a_free = brentq(lambda a: chain(a, 9)[1] + A1/a**2, grid[i], grid[i + 1])
assert abs(a_free - 2*K*(1 - 1/81)/A1) < 1e-8
total_energy = scan[:, 0] - A1/grid
a_low = grid[np.argmin(total_energy)]
u_free = chain(a_free, 9)[0] - A1/a_free
u_low = total_energy.min()
assert abs(a_low - a8) < 1e-12 and u_low < u_free
print(f"first attraction A = {A1:.2f} eV angstrom")
print(f"stress-free cell (N=9): {a_free:.5f} angstrom, {u_free:.5f} eV")
print(f"lowest cell of scan (N=8): {a_low:.5f} angstrom, {u_low:.5f} eV")
print(f"lowest cell minus stress-free cell: {1000*(u_low-u_free):.3f} meV")
print(f"stress at lowest cell: {s_right + A1/a8**2:.5f} eV/angstrom")
print(f"converged equilibrium cell: {2*K/A1:.5f} angstrom")

A2 = 15.74
places = sign_changes(A2)
assert len(places) == 1
i = places[0]
assert meshes[i] == 9 and meshes[i + 1] == 8
left, right = s_left + A2/a8**2, s_right + A2/a8**2
assert left < 0 < right
print(f"second attraction A = {A2:.2f} eV angstrom")
print(f"total stress just below mesh change: {left:.5f} eV/angstrom")
print(f"total stress at mesh change: {right:.5f} eV/angstrom")

# Halved spacing at the same cell length.
assert abs(switch(16, SPACING/2) - a8) < 1e-12
fine_jump = chain(a8, 16)[0] - chain(a8, 17)[0]
assert abs(fine_jump - jump_formula(16, SPACING/2)) < 1e-9
print(f"jump with half the spacing (17 to 16): {1000*fine_jump:.3f} meV")
print(f"jump ratio, full to half spacing: {jump8/fine_jump:.2f}")
estimate = -HB*a8*SPACING**3/(12*np.pi)
fine_estimate = -HB*a8*(SPACING/2)**3/(12*np.pi)
assert abs(fine_estimate/fine_jump - 1) < abs(estimate/jump8 - 1)
print(f"dense-mesh estimate, full spacing: {1000*estimate:.3f} meV")
print(f"dense-mesh estimate, half spacing: {1000*fine_estimate:.3f} meV")

# A gap suppresses the jump at the same mesh change.
gapped = []
for v in (1.0, 3.0):
    levels = solve(a8, 0.5, v)[0][0]
    jump = chain(a8, 8, v)[0] - chain(a8, 9, v)[0]
    gapped.append(abs(jump))
    print(f"potential v = {v:.1f} eV: gap = {levels[1]-levels[0]:.3f} eV, "
          f"jump = {1000*jump:.5f} meV")
assert gapped[0] < abs(jump8)/2
assert gapped[1] < abs(jump8)/100
print("OK")
```

Output:

```
hbar^2/m = 7.61996 eV angstrom^2
K = 25.0687 eV angstrom^2
largest k spacing = 0.25 1/angstrom
converged energy at a = 3.0 angstrom: 2.78541 eV
mesh at that length: N = 9
mesh energy at that length: 2.75102 eV
mesh change 11 to 10: a = 2.51327 angstrom, jump = -6.888 meV
mesh change 10 to 9: a = 2.79253 angstrom, jump = -7.541 meV
mesh change 9 to 8: a = 3.14159 angstrom, jump = -8.329 meV
mesh change 8 to 7: a = 3.59039 angstrom, jump = -9.302 meV
energy at 9 to 8 change, N=9: 2.50863 eV
energy at 9 to 8 change, N=8: 2.50030 eV
stress there, N=9: -1.59704 eV/angstrom
stress there, N=8: -1.59174 eV/angstrom
converged stress there: -1.61701 eV/angstrom
constant energy offset at mesh changes: -39.687 meV
difference quotient, h = 0.100 angstrom: -1.6394 eV/angstrom
difference quotient, h = 0.010 angstrom: -2.0109 eV/angstrom
difference quotient, h = 0.001 angstrom: -5.7591 eV/angstrom
path: 2.51327 to 3.59039 angstrom
energy difference, fixed spacing: -2.02405 eV
energy difference, converged: -2.02405 eV
integral of stress: -1.99888 eV
sum of three jumps: -0.02517 eV
first attraction A = 16.40 eV angstrom
stress-free cell (N=9): 3.01941 angstrom, -2.71576 eV
lowest cell of scan (N=8): 3.14159 angstrom, -2.71998 eV
lowest cell minus stress-free cell: -4.222 meV
stress at lowest cell: 0.06993 eV/angstrom
converged equilibrium cell: 3.05716 angstrom
second attraction A = 15.74 eV angstrom
total stress just below mesh change: -0.00225 eV/angstrom
total stress at mesh change: 0.00305 eV/angstrom
jump with half the spacing (17 to 16): -1.133 meV
jump ratio, full to half spacing: 7.35
dense-mesh estimate, full spacing: -9.922 meV
dense-mesh estimate, half spacing: -1.240 meV
potential v = 1.0 eV: gap = 1.998 eV, jump = -2.00483 meV
potential v = 3.0 eV: gap = 5.943 eV, jump = -0.00967 meV
OK
```
